Zero-temperature shot noise and the Fano factor of a coherent channel, part 1

(Sections cited here and not found follow in the second part.)

FIRST HALF. FROM THE SCATTERING MATRIX TO THE FANO FACTOR

1. A case simple enough to see through

Let N electrons arrive one after another at a barrier, where N is a fixed number. Each passes with probability T and is reflected with probability 1 − T, independently of the others. Give electron k the number q_k = 1 if it passes and q_k = 0 if it does not. Because q_k² = q_k, the mean of q_k² is also T, and the variance of q_k is

⟨q_k²⟩ − ⟨q_k⟩² = T − T² = T(1 − T).

The transmitted number Q is the sum of the q_k. Means add, and for independent events variances add too:

⟨Q⟩ = NT, var Q = NT(1 − T), var Q/⟨Q⟩ = 1 − T.

Now let the number of arrivals itself fluctuate as a Poisson variable, whose mean N̄ equals its variance. The variance of Q has two parts: the partition variance at given N, averaged over N, and the variance of the conditional mean NT. Together they give

var Q = N̄T(1 − T) + T²N̄ = N̄T, var Q/⟨Q⟩ = 1.

The barrier is the same in both cases. The ratio is reduced from 1 to 1 − T because the arrivals are regular. Three things remain to be shown for a real conductor: that a cold reservoir delivers a regular stream, at what rate it does so, and which probabilities take the place of T when several modes are mixed by the scatterer.

2. Conventions

The algebra uses atomic units, ħ = e = m_e = 1, so that h = 2π. The charge carried by an electron is counted as positive, and the current I is positive when electrons flow from left to right. A bias V then equals the difference of the two chemical potentials, μ_L − μ_R = V > 0. Time is written u, a time lag τ, and the duration of a measurement D. The letter t is kept for the transmission matrix.

With δI = I − ⟨I⟩, the symmetrized correlation function of a steady current is

C(τ) = ½⟨δI(τ)δI(0) + δI(0)δI(τ)⟩,

and the one-sided noise density at zero frequency is

S = 2 ∫ C(τ) dτ, with τ from −∞ to ∞. (1)

The charge Q passed in the time D is the integral of I from 0 to D. Its variance is a double integral of C(u − u′). For a given lag τ, the two times can be placed in a range of length D − |τ|, so

var Q = ∫ (D − |τ|) C(τ) dτ, with τ from −D to D. (2)

For D much longer than the correlation time the leading term is D ∫ C dτ = DS/2. The variance therefore grows at the rate S/2, while the mean charge grows at the rate I. The Fano factor is the ratio of these rates:

F = (S/2)/I = S/(2I). (3)

A Poisson process has equal variance and mean, hence F = 1 and S = 2I, or S = 2eI in SI units.

3. The theorem

Assumptions.

(a) Two reservoirs feed the conductor through ideal leads with finitely many propagating modes. The reservoirs are uncorrelated, and each fills its outgoing states according to its own Fermi function.

(b) The electrons do not interact, and they cross the conductor elastically and coherently. At each energy E the outgoing amplitudes are related to the incoming ones by a unitary matrix s(E).

(c) Both spin directions have the same scattering matrix, and spin is conserved.

(d) The temperature is zero, and the noise is taken at zero frequency.

(e) The matrix s is constant over the bias window μ_R < E < μ_L.

Let t be the block of s that leads from the left modes to the right modes, and let T_n be the eigenvalues of t†t. They lie between 0 and 1. The corresponding combinations of left modes are called eigenchannels.

Theorem. Under (a) to (e),

I = (V/π) Σ T_n, (4)

S = (2V/π) Σ T_n(1 − T_n), (5)

and, if at least one T_n is not zero,

F = Σ T_n(1 − T_n) / Σ T_n. (6)

The proof uses three lemmas, each for one spin direction.

4. Lemma 1: the current operator

Let a_i(E) remove an electron from the incoming state i at energy E, where i runs over the modes of both leads, and let b_i(E) do the same for outgoing states. They satisfy

{a_i(E), a_j†(E′)} = δ_ij δ(E − E′), b = s a.

Let P_R be the projector on the modes of the right lead.

Lemma 1. For zero-frequency quantities the current is governed by the Hermitian matrix

J = s†P_R s − P_R (7)

through

I(u) = (1/2π) ∫∫ dE dE′ e^{i(E−E′)u} Σ_ij a_i†(E) J_ij(E,E′) a_j(E′), (8)

with J_ij(E,E) equal to the matrix (7) at energy E.

Proof. Let x measure the distance from the scatterer along the right lead, so far out that evanescent waves have died away. In one mode with mass m, wave number k and velocity v = k/m, the field is

ψ(x,u) = ∫ dE (2πv)^(−1/2) [a(E) e^{−ikx} + b(E) e^{ikx}] e^{−iEu}.

The factor (2πv)^(−1/2) gives states normalized to δ(E − E′), because a plane wave gives 2πδ(k − k′) and δ(k − k′) = v δ(E − E′). Transverse functions of different modes are orthogonal, so the current through a cross-section is a sum over modes of

(1/2mi) [ψ†∂ψ/∂x − (∂ψ†/∂x)ψ].

Take the term b†(E)b(E′). The derivative on the right factor gives ik′. The derivative on the left factor gives −ik and enters with a minus sign. The sum is i(k + k′), and the coefficient is

(k + k′)/(2m) · 1/(2π√(vv′)),

which becomes 1/2π at E = E′. The term a†(E)a(E′) has both wave numbers reversed and gives −1/2π. In the mixed term a†(E)b(E′) the two derivatives give i(k′ − k), which vanishes at E = E′; the same holds for b†a. The factors e^{i(k′−k)x} also become 1 there.

A zero-frequency quantity contains an integral over all time, which produces 2πδ(E − E′), so nothing but the values at E = E′ is needed. There the operator is b†P_R b − a†P_R a. Inserting b = s a gives a†(s†P_R s − P_R)a, which is (7). ∎

5. Lemma 2: fluctuations of the incoming stream

Lemma 2. Let f_i(E) be the occupation of incoming state i. Then

⟨I⟩ = (1/2π) ∫ dE Σ_i J_ii f_i, (9)

S = (1/π) ∫ dE Σ_ij |J_ij|² f_i(1 − f_j). (10)

Proof. First treat the incoming states as discrete levels, each independently filled with probability f_i. Then ⟨a_i†a_j⟩ = δ_ij f_i. Inserted in (8), with the continuum rule δ(E − E′) in place of the discrete one, this gives (9).

For the fluctuations we need the covariance of a_i†a_j and a_k†a_l. Each level must be restored to its initial filling, which leaves two cases.

Case 1: i = j and k = l. Two number operators are multiplied. Different levels are independent and have no covariance. For the same level, n² = n gives f_i − f_i² = f_i(1 − f_i).

Case 2: i = l and j = k, with i ≠ j. The product is a_i†a_j a_j†a_i. Moving the last a_i to the left past two operators of another level changes the sign twice, that is, not at all. The mean is ⟨a_i†a_i a_j a_j†⟩ = f_i(1 − f_j).

Both cases are contained in one expression:

⟨a_i†a_j a_k†a_l⟩ − ⟨a_i†a_j⟩⟨a_k†a_l⟩ = δ_il δ_jk f_i(1 − f_j). (11)

In the continuum each Kronecker symbol is accompanied by an energy delta function. From (8) and (11),

⟨δI(τ)δI(0)⟩ = (1/4π²) ∫∫ dE dE′ e^{i(E−E′)τ} Σ_ij |J_ij(E,E′)|² f_i(E)[1 − f_j(E′)], (12)

where J_ji(E′,E) is the complex conjugate of J_ij(E,E′) because the current is Hermitian. Integration over τ gives 2πδ(E − E′) and leaves

(1/2π) ∫ dE Σ_ij |J_ij|² f_i(1 − f_j).

The opposite operator order corresponds to τ → −τ in a steady state and has the same integral. The factor 2 in (1) turns 1/2π into 1/π. ∎

The factor 1 − f_j expresses the Pauli principle: a fluctuation moves an electron from an occupied state to an empty one.

6. Lemma 3: unitarity

Write the scattering matrix in blocks, with the left modes first:

s = [ r t′ ; t r′ ],

the semicolon separating the two rows. The outgoing right amplitudes are b_R = t a_L + r′a_R.

Lemma 3. If all left modes have occupation f_L and all right modes f_R at energy E, then

Σ_i J_ii f_i = (f_L − f_R) Σ T_n, (13)

Σ_ij |J_ij|² f_i(1 − f_j) = Σ { T_n[f_L(1 − f_L) + f_R(1 − f_R)] + T_n(1 − T_n)(f_L − f_R)² }. (14)

Proof. From (7),

J = [ t†t t†r′ ; r′†t r′†r′ − 1 ].

The lower right block of ss† = 1 is tt† + r′r′† = 1. The block r′ is square, so r′†r′ and r′r′† have the same eigenvalues. Hence 1 − r′†r′ has the eigenvalues of 1 − r′r′† = tt†. The nonzero eigenvalues of tt† are those of t†t. This gives the traces

Tr J_LL = Σ T_n, Tr J_RR = −Σ T_n,

which prove (13). The sum of |J_ij|² over a block is the trace of the block times its adjoint:

left-left: Tr (t†t)² = Σ T_n²,

right-right: Tr (1 − r′†r′)² = Σ T_n²,

left-right: Tr (t†r′r′†t) = Tr [t†(1 − tt†)t] = Tr [t†t − (t†t)²] = Σ T_n(1 − T_n).

The right-left block is the adjoint of the left-right block and gives the same sum. The left side of (14) is therefore

Σ { T_n²[f_L(1 − f_L) + f_R(1 − f_R)] + T_n(1 − T_n)[f_L(1 − f_R) + f_R(1 − f_L)] }.

The last bracket can be rewritten by adding and subtracting f_L² + f_R²:

f_L + f_R − 2f_L f_R = f_L(1 − f_L) + f_R(1 − f_R) + (f_L − f_R)².

The coefficient of f_L(1 − f_L) + f_R(1 − f_R) is then T_n² + T_n(1 − T_n) = T_n, which gives (14). ∎

7. Proof of the theorem

At zero temperature there are three energy ranges. Below μ_R both occupations are 1, and above μ_L both are 0. In both ranges (13) and (14) vanish. The common filled sea carries no net current and adds no zero-frequency noise. In the window, of width V, f_L = 1 and f_R = 0. The terms f(1 − f) vanish there, and (f_L − f_R)² = 1. By assumption (e) the T_n are constant, so for one spin

I = (V/2π) Σ T_n, S = (V/π) Σ T_n(1 − T_n).

The two spin directions are independent, so their currents add and their noise densities add. Both results double, which gives (4) and (5). Their quotient according to (3) is

F = (2V/π) Σ T_n(1 − T_n) / [2(V/π) Σ T_n],

which is (6). ∎

8. Remarks

SI units. The conductance is G = I/V = Σ T_n/π. Since 1/π = 2/(2π), the unit in front of Σ T_n is 2e²/h. Thus

I = (2e²/h) V Σ T_n, S = 2e (2e²/h) V Σ T_n(1 − T_n) = 2eIF.

Limits. Equation (6) is the average of 1 − T_n with weights T_n, so 0 ≤ F ≤ 1. A single eigenchannel has F = 1 − T, as in the opening case. If all T_n are small, F tends to 1: transmissions are rare, and regular arrival leaves hardly a trace in the transmitted stream. If every T_n is 0 or 1 and at least one is 1, F = 0, because no electron has two possible outcomes.

Which probabilities are meant. Let M = t†t be written in some basis of incoming modes. Its diagonal element M_aa is the probability that an electron arriving in mode a is transmitted. The mean current may be computed from these elements, since the trace does not depend on the basis. The noise contains

Tr M² = Σ_ab |M_ab|² = Σ_a M_aa² + Σ_{a≠b} |M_ab|².

Treating the modes a as independent drops the last sum and gives

Σ_a M_aa(1 − M_aa) = Σ T_n(1 − T_n) + Σ_{a≠b} |M_ab|².

This is too large whenever M has off-diagonal elements. The independent modes of the theorem are the eigenchannels.

Energy-dependent transmission. Without assumption (e), Lemmas 2 and 3 still hold at each energy. At zero temperature the sums in (4) and (5) are then replaced by their averages over the window. F is the ratio of the two averages, which in general differs from the average of the ratio.


SECOND HALF. COUNTING, A LATTICE TEST AND A POINT CONTACT

9. What is taken over

The eigenvalues of t†t are T_n, the bias is V = μ_L − μ_R, and D is the duration of a measurement. Atomic units are used in the algebra. For two spin directions at zero temperature, I = (V/π) Σ T_n, S = (2V/π) Σ T_n(1 − T_n) and F = S/(2I). The charge variance grows at the rate S/2. For one spin and general occupations f_L and f_R,

S = (1/π) ∫ dE Σ { T_n[f_L(1 − f_L) + f_R(1 − f_R)] + T_n(1 − T_n)(f_L − f_R)² }. (15)

10. Proposition 1: independent attempts

Proposition 1. Under the assumptions of the theorem, each eigenchannel and spin sends one electron per time 2π/V towards the scatterer. Each is transmitted with probability T_n, independently of all others.

Proof. For eigenchannel n, superpose the incoming operators a_n(E) of the window into packets labelled by an integer k:

A_nk = V^(−1/2) ∫ dE e^{iEu_k} a_n(E), u_k = 2πk/V, μ_R < E < μ_L.

Two packets of the same channel satisfy

{A_nk, A_nl†} = (1/V) ∫ dE e^{iE(u_k−u_l)} = δ_kl,

because for k ≠ l the integral covers a whole number of periods. These functions form a Fourier basis on an interval of width V, so they are also complete. Filling every energy in the window is therefore the same as placing one electron in every packet. Successive packets are centred 2π/V apart in time.

Let w_n be the eigenvectors of t†t. The transmitted amplitudes tw_n are mutually orthogonal, with squared lengths T_n. Unitarity gives r†r = 1 − t†t, so the reflected amplitudes rw_n are also mutually orthogonal, with squared lengths 1 − T_n. Since s is constant over the window, the packets keep their form. With phases absorbed into the outgoing operators, R for right and L for left, each incoming electron becomes

A_nk† → √T_n R_nk† + √(1 − T_n) L_nk†.

All outgoing packets are mutually orthogonal. The outgoing state is a product of such factors, one for each n and k, so the outcomes are independent. ∎

In a time D there are about VD/2π attempts per channel and spin. The variance rate for one spin is (V/2π) Σ T_n(1 − T_n), in agreement with S/2. The third central moment of a single attempt is

T(1 − T)³ + (1 − T)(−T)³ = T(1 − T)[(1 − T)² − T²] = T(1 − T)(1 − 2T), (16)

which suggests a third-cumulant rate of (V/2π) Σ T_n(1 − T_n)(1 − 2T_n). The proposition counts packets, whereas a measurement counts charge between two instants. Packets that overlap these instants give end corrections. For the variance, Section 2 and Lemma 2 establish the rate without this detour. For the third cumulant the rate is tested below.

The end correction to the variance. Equation (12) contains terms in which both states belong to the same reservoir. For a sharp Fermi edge, and with the matrix elements taken at equal energies, the integral over filled states below the edge times that over empty states above it is −1/τ² at long lags. The two same-reservoir blocks have weight 2Σ T_n², so they contribute

−2Σ T_n²/(4π²τ²)

to C(τ). Differentiating (2) twice gives d²(var Q)/dD² = C(D) + C(−D), hence a contribution −Σ T_n²/(π²D²). Integrating twice gives (1/π²) Σ T_n² ln D. The terms that connect the two reservoirs carry an additional factor cos(VD), and at long times they leave no logarithm. The correction grows more slowly than D and does not change F.

This part has derived the zero-temperature Fano factor from the scattering matrix and traced it to regular, independent attempts in each eigenchannel. What remains is to treat incomplete filling, test the rates on a lattice, and apply the result to a GaAs point contact, with estimates of what the idealizations cost.
